# When longer roughness correlation raises the mobility of an inversion layer: a numerical check

```python
"""
Result under test: for a 2D electron gas scattered by unscreened Gaussian
interface roughness, at fixed rms height, normal field and wavevector k,
    1/tau = pi (e F D)^2 / (hbar E) * g(x),   g = x exp(-x) [I0(x) - I1(x)],
    x = (k L)^2 / 2,   E = hbar^2 k^2 / (2 m),
has one maximum in L, where I1/I0 = 1 - 1/(2x).  Mobility e tau/m is minimal there.
D: rms height; L: correlation length in <h(0)h(r)> = D^2 exp(-r^2/L^2);
F: mean normal field; m: in-plane mass; I0, I1: modified Bessel functions.
SI units inside, except the subband solver (eV and nm).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, j0

e, hbar, m0, eps0, kB = sc.e, sc.hbar, sc.m_e, sc.epsilon_0, sc.k
nm = 1e-9
per_cm2 = 1e4

# ---- inputs: rough typical values for a (100) Si-SiO2 inversion layer ----
N_inv, N_dep = 3e12 * per_cm2, 1e12 * per_cm2
rms = 0.2 * nm
mass = 0.19 * m0
mz_low, mz_high = 0.916, 0.19      # normal masses of the two valley ladders
valleys = 2
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
# This density with N_dep bends the bands by only about 0.77 eV. Inversion at 4.2 K
# needs about 1.2 eV: about 6.5e16 cm^-3, a 150 nm layer and a 0.4 % field correction.
acceptors = 1e17 * 1e6
T_low, T_room = 4.2, 300.0


def fermi_k(density):
    return np.sqrt(2 * np.pi * density / valleys)


def energy(k):
    return (hbar * k) ** 2 / (2 * mass)


def mean_field(density):
    return e * (N_dep + density / 2) / eps_si


kF = fermi_k(N_inv)
EF = energy(kF)
field = mean_field(N_inv)
meV = 1e-3 * e


# ---- roughness spectra, tested against the transform of the correlation ----
def spectrum_gauss(q, L):
    return np.pi * rms**2 * L**2 * np.exp(-(q * L) ** 2 / 4)


def spectrum_exp(q, L):
    return 2 * np.pi * rms**2 * L**2 / (1 + (q * L) ** 2) ** 1.5


for qL in (0.3, 1.0, 2.5):
    for corr, spec, top in ((lambda r: np.exp(-r * r), spectrum_gauss, 9.0),
                            (lambda r: np.exp(-r), spectrum_exp, 45.0)):
        direct = quad(lambda r: 2 * np.pi * r * j0(qL * r) * corr(r),
                      0, top, limit=400)[0]
        assert abs(direct / (spec(qL / nm, nm) / (rms * nm) ** 2) - 1) < 1e-6

# ---- rates by angular quadrature and in closed form ----
nodes, weights = np.polynomial.legendre.leggauss(400)
theta = np.pi * (nodes + 1) / 2
w_theta = np.pi * weights              # both halves of the circle
coupling = mass * (e * field) ** 2 / (2 * np.pi * hbar**3)


def rate_quad(k, L, transport=True, q_screen=0.0, spectrum=spectrum_gauss):
    q = 2 * k * np.sin(theta / 2)
    f = spectrum(q, L) * (q / (q + q_screen)) ** 2
    if transport:
        f = f * 2 * np.sin(theta / 2) ** 2
    return coupling * np.sum(w_theta * f)


def rate_closed(k, L):
    x = (k * L) ** 2 / 2
    scale = np.pi * (e * field * rms) ** 2 * mass * L**2 / hbar**3
    return scale * (ive(0, x) - ive(1, x))


def mobility(rate):
    return e / (mass * rate) * 1e4     # cm2/Vs


# golden-rule sum over a lattice of final states with a narrow energy window
step, window = 0.005, 0.01
axis = np.arange(-1.3, 1.3 + step / 2, step)
kx, ky = np.meshgrid(axis, axis)
delta_E = np.exp(-((kx**2 + ky**2 - 1) / window) ** 2 / 2)
delta_E /= np.sqrt(2 * np.pi) * window * EF
lattice_error = 0.0
for kL in (0.5, 1.25, 3.0):
    L = kL / kF
    q = kF * np.hypot(kx - 1, ky)
    total = np.sum((e * field) ** 2 * spectrum_gauss(q, L) * (1 - kx) * delta_E)
    lattice = 2 * np.pi / hbar * total * (step * kF) ** 2 / (4 * np.pi**2)
    lattice_error = max(lattice_error, abs(lattice / rate_closed(kF, L) - 1))
# tolerance: finite energy window, error of order window^2 times curvature
assert lattice_error < 3e-3

# steady state of the linear Boltzmann equation on the Fermi circle
n_ang = 360
phi = 2 * np.pi * np.arange(n_ang) / n_ang
boltzmann_error = 0.0
for kL in (0.5, 1.25, 3.0):
    L = kL / kF
    q = 2 * kF * np.abs(np.sin((phi[:, None] - phi[None, :]) / 2))
    W = coupling * spectrum_gauss(q, L) * 2 * np.pi / n_ang
    unit = W.sum(axis=1).max()
    collision = (np.diag(W.sum(axis=1)) - W) / unit
    response = np.linalg.lstsq(collision, np.cos(phi), rcond=1e-12)[0] / unit
    tau = response @ np.cos(phi) / np.sum(np.cos(phi) ** 2)
    boltzmann_error = max(boltzmann_error, abs(tau * rate_closed(kF, L) - 1))
assert boltzmann_error < 1e-8

# ---- the maximum: root of the Bessel condition against a direct search ----
def condition(x):
    return ive(1, x) / ive(0, x) - 1 + 1 / (2 * x)


x_peak = brentq(condition, 0.1, 5, xtol=1e-14)
kL_peak = np.sqrt(2 * x_peak)
L_peak = kL_peak / kF
g_peak = x_peak * (ive(0, x_peak) - ive(1, x_peak))


def peak_kL(**options):
    found = minimize_scalar(lambda u: -rate_quad(kF, u / kF, **options) / 1e12,
                            bounds=(0.1, 20), method="bounded",
                            options={"xatol": 1e-8})
    return found.x


assert abs(peak_kL() - kL_peak) < 1e-4
dx = 1e-4
slope = (condition(x_peak + dx) - condition(x_peak - dx)) / (2 * dx)
assert abs(slope * (-4 * x_peak**2) - 1) < 1e-5

scan = np.geomspace(0.01, 50, 600)
transport_scan = np.array([rate_quad(kF, u / kF) for u in scan])
total_scan = np.array([rate_quad(kF, u / kF, transport=False) for u in scan])
signs = np.sign(np.diff(transport_scan))
assert signs[0] > 0 and signs[-1] < 0 and np.sum(np.diff(signs) != 0) == 1
assert np.all(np.diff(total_scan) > 0)


def log_slope(values, i):
    return np.log(values[i + 1] / values[i]) / np.log(scan[i + 1] / scan[i])


slope_short, slope_long = log_slope(transport_scan, 0), log_slope(transport_scan, -2)
slope_total = log_slope(total_scan, -2)
assert abs(slope_short - 2) < 1e-2 and abs(slope_long + 1) < 1e-2
assert abs(slope_total - 1) < 1e-2
x_long = scan[-1] ** 2 / 2
g_long = transport_scan[-1] * hbar * EF / (np.pi * (e * field * rms) ** 2)
assert abs(g_long * 2 * np.sqrt(2 * np.pi * x_long) - 1) < 2e-3


# ---- subbands: Schroedinger-Poisson with a hard wall (eV, nm) ----
h = 0.02
z = np.arange(0, 30, h)


def levels(V, mz, count):
    t = hbar**2 / (2 * mz * m0 * (h * nm) ** 2) / e
    return eigh_tridiagonal(2 * t + V, -t * np.ones(len(V) - 1),
                            select="i", select_range=(0, count - 1))


def subbands(density):
    V = mean_field(density) * nm * z
    for _ in range(150):
        E, psi = levels(V[1:], mz_low, 2)
        rho = np.concatenate(([0.0], psi[:, 0] ** 2 / h))
        inside = cumulative_trapezoid(rho, z, initial=0)
        force = e * (N_dep + density * (1 - inside)) / eps_si * nm
        V_new = cumulative_trapezoid(force, z, initial=0)
        change = np.max(np.abs(V_new - V))
        V = V + 0.4 * (V_new - V)
        if change < 1e-9:
            break
    assert change < 1e-8
    other = levels(V[1:], mz_high, 1)[0][0]
    # wall moved by one grid step either way in the unchanged potential
    shift = (levels(V[2:], mz_low, 1)[0][0] - levels(V, mz_low, 1)[0][0]) / (2 * h)
    return E[1] - E[0], other - E[0], shift, np.sum(z * rho) * h


gap, gap_other, wall_force, depth = subbands(N_inv)
# tolerance: grid error of the finite-difference subband solver
assert abs(wall_force / (field * nm) - 1) < 3e-3
assert min(gap, gap_other) * e > EF

# ---- sizes of neglected effects ----
# The coupling e*F is taken as independent of q. Interface polarization, left out here,
# adds a term that falls with q: it about doubles the unscreened rates from 2 to 8 nm
# and moves their maximum to k*L of about 1.30, or 4.24 nm.
eps_mean = (eps_si + eps_ox) / 2
dos = 2 * valleys * mass / (2 * np.pi * hbar**2)
# Screening by a sheet of zero thickness. With the computed electron depth the rate at
# the critical length falls about 9-fold, against about 23-fold for the sheet.
q_TF = e**2 * dos / (2 * eps_mean)
kL_screened = peak_kL(q_screen=q_TF)
assert 1 < kL_screened < kL_peak
screen_factor = rate_quad(kF, L_peak, q_screen=q_TF) / rate_quad(kF, L_peak)
kL_exp = peak_kL(spectrum=spectrum_exp)
top_exp = rate_quad(kF, kL_exp / kF, spectrum=spectrum_exp)
for u in (0.2, 10.0):
    assert rate_quad(kF, u / kF, spectrum=spectrum_exp) < top_exp


# All electrons are put in the lowest subband. At 300 K only about 46 % are there and
# about 42 % are in the other valleys, so that value is no room-temperature prediction.
def thermal_mobility(L, T):
    kT = kB * T
    mu = kT * np.log(np.expm1(EF / kT))
    E = np.linspace(max(1e-6 * EF, mu - 40 * kT), mu + 40 * kT, 6001)
    weight = E / np.cosh((E - mu) / (2 * kT)) ** 2
    tau = 1 / rate_closed(np.sqrt(2 * mass * E) / hbar, L)
    return e / mass * trapezoid(tau * weight, E) / trapezoid(weight, E) * 1e4


thermal = {}
for T in (T_low, T_room):
    best = minimize_scalar(lambda u: thermal_mobility(u * nm, T), bounds=(0.3, 40),
                           method="bounded", options={"xatol": 1e-6})
    assert best.fun < min(thermal_mobility(0.5 * nm, T), thermal_mobility(30 * nm, T))
    thermal[T] = (best.x, best.fun)
assert abs(thermal[T_low][0] * nm / L_peak - 1) < 0.02

dep_width = N_dep / acceptors
field_drop = N_dep * depth * nm / dep_width / (N_dep + N_inv / 2)
oxide_field = e * (N_dep + N_inv) / eps_ox
# second length with the rate of L = 2 nm, sought in the dimensionless k*L
kL_twin = brentq(lambda u: rate_closed(kF, u / kF) / rate_closed(kF, 2 * nm) - 1,
                 kL_peak, 30)
L_twin = kL_twin / kF
assert abs(rate_quad(kF, L_twin) / rate_quad(kF, 2 * nm) - 1) < 1e-6

# ---- printed numbers ----
print(f"inversion density {N_inv/per_cm2:.1e} cm^-2, depletion {N_dep/per_cm2:.1e} cm^-2")
print(f"rms height {rms/nm:.2f} nm, in-plane mass {mass/m0:.2f} m0, valleys {valleys}")
print(f"Fermi wavevector {kF*nm:.4f} nm^-1, Fermi energy {EF/meV:.2f} meV")
print(f"mean normal field {field/1e8:.4f} MV/cm, e*F*rms {e*field*rms/meV:.3f} meV")
print(f"wall-shift force {wall_force*1e3:.3f} meV/nm, e*F {field*nm*1e3:.3f} meV/nm")
print(f"rate prefactor pi(eF rms)^2/(hbar EF) {np.pi*(e*field*rms)**2/(hbar*EF):.4e} s^-1")
print(f"x at maximum {x_peak:.5f}, k*L at maximum {kL_peak:.5f}, g {g_peak:.5f}")
print(f"I1/I0 at maximum {ive(1, x_peak)/ive(0, x_peak):.5f}")
print(f"critical correlation length {L_peak/nm:.3f} nm")
print(f"log slopes of transport rate: short L {slope_short:.4f}, long L {slope_long:.4f}")
print(f"log slope of total rate at long L {slope_total:.4f}")
print(f"largest lattice-sum deviation {lattice_error:.1e} (relative)")
print(f"largest Boltzmann-solve deviation {boltzmann_error:.1e} (relative)")
print("L nm | 1/tau 1e12/s | total 1e12/s | mean 1-cos | mobility cm2/Vs | hbar*total/EF")
for L in (1 * nm, 2 * nm, L_peak, 8 * nm, 12 * nm):
    tr, tot = rate_quad(kF, L), rate_quad(kF, L, transport=False)
    print(f"{L/nm:6.3f} | {tr/1e12:.3f} | {tot/1e12:.3f} | {tr/tot:.4f} | "
          f"{mobility(tr):.0f} | {hbar*tot/EF:.3f}")
print(f"length with the same mobility as 2 nm: {L_twin/nm:.3f} nm")
for density in (1e12 * per_cm2, 5e12 * per_cm2):
    g1, g2, _, _ = subbands(density)
    E_here = energy(fermi_k(density))
    assert min(g1, g2) * e > E_here
    print(f"density {density/per_cm2:.0e} cm^-2: critical L "
          f"{kL_peak/fermi_k(density)/nm:.3f} nm, EF {E_here/meV:.2f} meV, "
          f"smallest gap {min(g1, g2)*1e3:.1f} meV")
print("Neglected effects, main example:")
print(f"next subband {gap*1e3:.1f} meV, other valley ladder {gap_other*1e3:.1f} meV up")
print(f"screening wavevector {q_TF*nm:.3f} nm^-1, over 2kF {q_TF/(2*kF):.3f}")
print(f"sheet-screened maximum: k*L {kL_screened:.4f}, L {kL_screened/kF/nm:.3f} nm")
print(f"sheet-screened/unscreened rate at the critical length {screen_factor:.4f}")
for T in (T_low, T_room):
    print(f"{T:.1f} K: kT {kB*T/meV:.3f} meV, one-subband mobility minimum at L "
          f"{thermal[T][0]:.3f} nm, {thermal[T][1]:.0f} cm2/Vs")
print(f"exponential correlation: maximum at k*L {kL_exp:.4f}, L {kL_exp/kF/nm:.3f} nm")
print(f"acceptors {acceptors/1e6:.0e} cm^-3 (too many for inversion at this depletion charge): depletion width {dep_width/nm:.0f} nm")
print(f"mean electron depth {depth:.2f} nm, at that width mean field lowered by {100*field_drop:.2f} %")
print(f"oxide field {oxide_field/1e8:.2f} MV/cm")
print("verified")
```

It prints:

```
inversion density 3.0e+12 cm^-2, depletion 1.0e+12 cm^-2
rms height 0.20 nm, in-plane mass 0.19 m0, valleys 2
Fermi wavevector 0.3070 nm^-1, Fermi energy 18.90 meV
mean normal field 0.3866 MV/cm, e*F*rms 7.733 meV
wall-shift force 38.665 meV/nm, e*F 38.665 meV/nm
rate prefactor pi(eF rms)^2/(hbar EF) 1.5102e+13 s^-1
x at maximum 0.78998, k*L at maximum 1.25696, g 0.26374
I1/I0 at maximum 0.36707
critical correlation length 4.094 nm
log slopes of transport rate: short L 1.9998, long L -1.0006
log slope of total rate at long L 0.9998
largest lattice-sum deviation 1.8e-04 (relative)
largest Boltzmann-solve deviation 1.6e-15 (relative)
L nm | 1/tau 1e12/s | total 1e12/s | mean 1-cos | mobility cm2/Vs | hbar*total/EF
 1.000 | 0.663 | 0.679 | 0.9764 | 13956 | 0.024
 2.000 | 2.155 | 2.379 | 0.9062 | 4295 | 0.083
 4.094 | 3.983 | 6.293 | 0.6329 | 2324 | 0.219
 8.000 | 2.084 | 11.035 | 0.1888 | 4442 | 0.384
12.000 | 1.232 | 16.013 | 0.0769 | 7514 | 0.558
length with the same mobility as 2 nm: 7.819 nm
density 1e+12 cm^-2: critical L 7.092 nm, EF 6.30 meV, smallest gap 39.3 meV
density 5e+12 cm^-2: critical L 3.171 nm, EF 31.50 meV, smallest gap 52.8 meV
Neglected effects, main example:
next subband 47.7 meV, other valley ladder 46.7 meV up
screening wavevector 1.841 nm^-1, over 2kF 2.999
sheet-screened maximum: k*L 1.1457, L 3.732 nm
sheet-screened/unscreened rate at the critical length 0.0426
4.2 K: kT 0.362 meV, one-subband mobility minimum at L 4.090 nm, 2328 cm2/Vs
300.0 K: kT 25.852 meV, one-subband mobility minimum at L 2.040 nm, 8647 cm2/Vs
exponential correlation: maximum at k*L 1.0898, L 3.550 nm
acceptors 1e+17 cm^-3 (too many for inversion at this depletion charge): depletion width 100 nm
mean electron depth 1.70 nm, at that width mean field lowered by 0.68 %
oxide field 1.86 MV/cm
verified
```
